# Why a Minority-Spin Gap Lowers Gilbert Damping in Heusler Half-Metals: a numerical check

```python
"""Gilbert damping of a half-metallic ferromagnet from Fermi-level pairs.

Result under test, per cell and to second order in spin-orbit energy xi:
 alpha = pi xi^2/(2 S) [J_z(up,dn) + J_+(up,up)/4 + J_+(dn,dn)/4],
 J_a(s,s') = k-average of Tr(L_a A_s' L_a^dagger A_s) at the Fermi level.
A minority gap makes A_dn zero and leaves only J_+(up,up).
H = h - Delta S_z + xi L.S; h = hopping + spin-independent disorder.
S = spin per cell (hbar); L = orbital operators of three t2g orbitals;
A = spectral matrix. Energies are in eV, times in 1/eV (hbar = 1).
Fermi positions x are measured in the majority frame, where H_up = h;
minority states are then sampled at x - Delta.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq

HOP, HOP_WEAK, HOP_MIX = 0.25, 0.03, 0.05
XI, DELTA, ELECTRONS = 0.07, 1.7, 2.0
DISORDER = 0.15                 # rms of a uniform distribution
ETA = 1e-4                      # numerical broadening
TEMPERATURE, CURIE, FREQUENCY = 300.0, 900.0, 1e10
KT = const.k * TEMPERATURE / const.e
HBAR = const.hbar / const.e
rng = np.random.default_rng(7)

EPS = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    EPS[a, b, c], EPS[a, c, b] = 1.0, -1.0
L_OPS = 1j * EPS                # basis yz, zx, xy
L_PLUS = L_OPS[0] + 1j * L_OPS[1]
S_Z = np.diag([0.5, -0.5])
S_PLUS = np.array([[0.0, 1.0], [0.0, 0.0]])


def hopping(kx, ky, kz):
    """Spinless 3x3 Bloch matrices for flat arrays of k."""
    k = (kx, ky, kz)
    h = np.zeros((len(kx), 3, 3))
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        h[:, a, a] = (-2 * HOP * (np.cos(k[b]) + np.cos(k[c]))
                      - 2 * HOP_WEAK * np.cos(k[a]))
        h[:, a, b] = h[:, b, a] = 4 * HOP_MIX * np.sin(k[a]) * np.sin(k[b])
    return h


def make_grid(axes):
    """Bloch matrices, levels, |L_z|^2 and |L_+|^2 between bands."""
    k = [q.ravel() for q in np.meshgrid(*axes, indexing="ij")]
    h = hopping(*k)
    levels, vec = np.linalg.eigh(h)
    el = [np.swapaxes(vec, 1, 2) @ EPS[a] @ vec for a in range(3)]
    return h, levels, el[2] ** 2, el[0] ** 2 + el[1] ** 2


def midpoint_grid(n):
    axis = (np.arange(n) + 0.5) * 2 * np.pi / n - np.pi
    return make_grid((axis[axis > 0], axis, axis))  # h(-k) = h(k)


def self_energy(energy, levels, weights, eta=ETA):
    """Self-consistent Born self-energy of independent orbital disorder."""
    z = np.atleast_1d(energy) + 1j * eta
    sigma = np.full(len(z), -0.05j)
    for _ in range(400):
        green = (weights / ((z - sigma)[:, None] - levels)).sum(axis=1)
        sigma = 0.5 * sigma + 0.5 * DISORDER ** 2 * green
    return sigma


def band_spectrum(levels, x, sigma, eta=ETA):
    return -np.imag(1 / (x + 1j * eta - sigma - levels)) / np.pi


def pair_sum(elements, spec1, spec2):
    inner = np.einsum("kmn,kn->km", elements, spec2)
    return np.sum(inner * spec1) / len(spec1)


def pair_parts(grid, x, delta, sig_up, sig_dn):
    """The three bracketed terms: flip, majority, minority (1/eV^2)."""
    up = band_spectrum(grid[1], x, sig_up)
    dn = band_spectrum(grid[1], x - delta, sig_dn)
    return np.array([pair_sum(grid[2], up, dn),
                     pair_sum(grid[3], up, up) / 4,
                     pair_sum(grid[3], dn, dn) / 4])


def spin_orbit(xi_long, xi_mix):
    """xi_long multiplies L_z S_z; xi_mix multiplies the spin-mixing part."""
    mix = np.kron(L_PLUS, S_PLUS.T)
    return (xi_long * np.kron(L_OPS[2], S_Z)
            + 0.5 * xi_mix * (mix + mix.conj().T))


def full_damping(grid, x, delta, sig_up, sig_dn, xi_long, xi_mix):
    """alpha*S, minority and majority DOS with spin-orbit in the states."""
    h = grid[0]
    ham = np.einsum("kab,st->kasbt", h, np.eye(2)).reshape(-1, 6, 6)
    h_so = spin_orbit(xi_long, xi_mix)
    raising = np.kron(np.eye(3), S_PLUS)
    torque = h_so @ raising - raising @ h_so
    local = (h_so - delta * np.kron(np.eye(3), S_Z)
             + np.diag(np.tile([sig_up, sig_dn], 3)))
    energy = x - delta / 2 + 1j * ETA
    green = np.linalg.inv(energy * np.eye(6) - ham - local)
    spec = (np.conj(np.swapaxes(green, 1, 2)) - green) / (2j * np.pi)
    left = torque @ spec @ torque.conj().T
    loss = np.pi / 2 * np.sum(left * np.swapaxes(spec, 1, 2)).real / len(h)
    dos = np.einsum("kii->i", spec).real / len(h)
    return loss, dos[1::2].sum(), dos[0::2].sum()


def supercell(dims):
    """Real-space hopping matrix of a periodic block; order site, orbital."""
    sites = np.array(list(np.ndindex(*dims)))
    k = 2 * np.pi * sites / np.array(dims)
    phase = np.exp(1j * sites @ k.T) / np.sqrt(len(sites))
    h = hopping(*k.T)
    out = np.zeros((len(sites), 3, len(sites), 3))
    for a in range(3):
        for b in range(3):
            out[:, a, :, b] = ((phase * h[:, a, b]) @ phase.conj().T).real
    return out.reshape(3 * len(sites), -1)


def random_levels(n):
    return rng.uniform(-1, 1, n) * np.sqrt(3) * DISORDER


# Real-time absorption by a precessing exchange field in a disordered block.
block = supercell((3, 3, 2))
n_orb = len(block)
block = block + np.diag(random_levels(n_orb))
n_site = n_orb // 3
h_so_block = np.kron(np.eye(n_site), spin_orbit(XI, XI))
raising_block = np.kron(np.eye(n_orb), S_PLUS)
ham_block = (np.kron(block, np.eye(2)) + h_so_block
             - DELTA * np.kron(np.eye(n_orb), S_Z))
energy, states = np.linalg.eigh(ham_block)
raise_el = states.conj().T @ raising_block @ states
torque_formula = XI * (np.kron(L_OPS[2], S_PLUS) - np.kron(L_PLUS, S_Z))
torque_el = (states.conj().T @ np.kron(np.eye(n_site), torque_formula)
             @ states)
gap_mn = energy[:, None] - energy[None, :]
identity_error = np.max(np.abs(torque_el - (DELTA + gap_mn) * raise_el))
assert identity_error < 1e-10

theta, omega, width, dt = 0.003, 0.08, 40.0, 0.5
occupation = 1 / (np.exp((energy - (0.2 - DELTA / 2)) / 0.1) + 1)
free_step = (states * np.exp(-1j * energy * dt)) @ states.conj().T
psi = states.astype(complex)
for time in np.arange(-4.5 * width, 4.5 * width + dt / 2, dt):
    psi = free_step @ psi
    phi = DELTA * theta * dt / 2 * np.exp(-time ** 2 / (2 * width ** 2))
    turn = np.exp(-1j * omega * time)
    upper, lower = psi[0::2].copy(), psi[1::2].copy()
    psi[0::2] = np.cos(phi) * upper + 1j * np.sin(phi) * turn * lower
    psi[1::2] = np.cos(phi) * lower + 1j * np.sin(phi) * np.conj(turn) * upper
transfer = np.abs(states.conj().T @ psi) ** 2
absorbed = np.sum(transfer * gap_mn * occupation[None, :])
mean_square = omega ** 2 + 1 / (2 * width ** 2)
loss_time = absorbed / (theta ** 2 * np.sqrt(np.pi) * width * mean_square)
window = (gap_mn * (occupation[None, :] - occupation[:, None])
          * np.exp(-(gap_mn - omega) ** 2 * width ** 2)
          / (np.sqrt(np.pi) / width * mean_square))
loss_exchange = np.pi / 2 * DELTA ** 2 * np.sum(np.abs(raise_el) ** 2 * window)
loss_torque = np.pi / 2 * np.sum(np.abs(torque_el) ** 2 * window)
ratio_exchange = loss_time / loss_exchange
ratio_torque = loss_time / loss_torque
assert abs(ratio_exchange - 1) < 0.01
# The static torque formula differs by order omega/Delta at finite omega.
assert abs(ratio_torque - 1) < 0.15

# Disorder average: explicit diagonalization against the Born approximation.
size, eta_test, x_test, delta_test = 6, 0.06, 0.2, 0.6
axis = 2 * np.pi * np.arange(size) / size
small = make_grid((axis, axis, axis))
flat = small[1].ravel()
sig_test = self_energy([x_test, x_test - delta_test], flat,
                       np.full(len(flat), 1 / len(flat)), eta_test)
spec_u = band_spectrum(small[1], x_test, sig_test[0], eta_test)
spec_d = band_spectrum(small[1], x_test - delta_test, sig_test[1], eta_test)
born = np.array([pair_sum(small[2], spec_u, spec_d),
                 pair_sum(small[3], spec_u, spec_u) / 4])
clean_cell = supercell((size, size, size))
samples = []
for _ in range(10):
    lev, vec = np.linalg.eigh(clean_cell + np.diag(random_levels(len(flat))))
    cube = vec.reshape(-1, 3, len(lev))
    el2 = [(vec.T @ np.einsum("ab,ibn->ian", EPS[a], cube)
            .reshape(len(lev), -1)) ** 2 for a in range(3)]
    au = band_spectrum(lev, x_test, 0.0, eta_test)
    ad = band_spectrum(lev, x_test - delta_test, 0.0, eta_test)
    samples.append([au @ el2[2] @ ad, au @ (el2[0] + el2[1]) @ au / 4])
explicit = np.mean(samples, axis=0) / size ** 3
born_ratio = born / explicit
# Ten finite samples and neglected crossed scattering limit the agreement.
assert np.all(np.abs(born_ratio - 1) < 0.10)

# Infinite crystal: filling, Fermi level and the three kinds of pairs.
grid = midpoint_grid(48)
counts, edges = np.histogram(grid[1], bins=500)
bins, weights = (edges[1:] + edges[:-1]) / 2, counts / counts.sum()
table = np.linspace(-1.6, 1.6, 401)
sig_table = self_energy(table, bins, weights)
dos_table = -3 * sig_table.imag / (np.pi * DISORDER ** 2)
filled = cumulative_trapezoid(dos_table, table, initial=0)
assert abs(filled[-1] - 3) < 0.02


def number(x):
    return np.interp(x, table, filled)


def solve_case(delta, mesh=grid):
    x = brentq(lambda q: number(q) + number(q - delta) - ELECTRONS, -1.5, 1.5)
    spin = (number(x) - number(x - delta)) / 2
    sig = self_energy([x, x - delta], bins, weights)
    parts = pair_parts(mesh, x, delta, *sig)
    return x, spin, sig, parts


def alpha_from(parts, spin):
    return np.pi * XI ** 2 / (2 * spin) * parts


print("INPUTS (rough Heusler regime)")
print(f"hoppings t, t', t'' = {HOP}, {HOP_WEAK}, {HOP_MIX} eV")
print(f"xi = {XI} eV; Delta = {DELTA} eV; rms disorder = {DISORDER} eV")
print(f"electrons per cell = {ELECTRONS:.0f}; T = {TEMPERATURE:.0f} K")
print("SCAN OF EXCHANGE: alpha parts in units of 1e-3")
print("Delta(eV)  S(hbar)  DOSmin(1/eV)  flip  maj-maj  min-min  total")
scan = {}
for delta in (0.6, 0.9, 1.2, 1.45, DELTA):
    x, spin, sig, parts = solve_case(delta)
    scan[delta] = (x, spin, sig, parts)
    al = alpha_from(parts, spin) * 1e3
    dos_min = -3 * sig[1].imag / (np.pi * DISORDER ** 2)
    print(f"{delta:5.2f} {spin:8.3f} {dos_min:10.4f} {al[0]:9.3f}"
          f" {al[1]:8.3f} {al[2]:8.3f} {al.sum():8.3f}")

x, spin, sig, parts = scan[DELTA]
alpha_parts = alpha_from(parts, spin)
alpha = alpha_parts.sum()
removed = (parts[0] + parts[2]) / parts[1]
assert removed < 0.01 and abs(spin - 1) < 0.005
x_m, spin_m, sig_m, parts_m = scan[0.9]
alpha_metal = alpha_from(parts_m, spin_m).sum()
assert alpha_metal > alpha
coarse = solve_case(DELTA, midpoint_grid(36))[3]
grid_change = coarse[1] / parts[1] - 1
assert abs(grid_change) < 0.05
edge = table[np.argmax(dos_table > 0.02)]
distance = edge - (x - DELTA)
strict = grid[1].min() - np.sqrt(3) * DISORDER - (x - DELTA)
assert strict > 0
majority_dos = -3 * sig[0].imag / (np.pi * DISORDER ** 2)

# Spin-orbit coupling inside the states, by matrix Green functions.
mesh = midpoint_grid(24)
tiny = 0.002
lead_m = np.pi / 2 * tiny ** 2 * pair_parts(mesh, x_m, 0.9, *sig_m).sum()
full_m = full_damping(mesh, x_m, 0.9, *sig_m, tiny, tiny)[0]
formula_ratio = full_m / lead_m
assert abs(formula_ratio - 1) < 0.01
lead = np.pi / 2 * XI ** 2 * pair_parts(mesh, x, DELTA, *sig).sum()
full, dos_dn, dos_up = full_damping(mesh, x, DELTA, *sig, XI, XI)
no_mix = full_damping(mesh, x, DELTA, *sig, XI, 0.0)[0]
no_mix_metal = full_damping(mesh, x_m, 0.9, *sig_m, XI, 0.0)[0]
assert no_mix / full < 0.01 and no_mix_metal > 10 * no_mix
tail = full_damping(mesh, x, DELTA, *sig, 0.0, 0.0)[1]
dos_half = full_damping(mesh, x, DELTA, *sig, XI / 2, XI / 2)[1]
weight_scaling = (dos_dn - tail) / (dos_half - tail)
assert abs(weight_scaling - 4) < 0.6


def same_band_torque(xi):
    """Norm of diagonal torque in the three majority bands at a generic k."""
    h = hopping(np.array([0.7]), np.array([1.6]), np.array([2.6]))[0]
    h_so = spin_orbit(xi, xi)
    raising = np.kron(np.eye(3), S_PLUS)
    ham = np.kron(h, np.eye(2)) + h_so - DELTA * np.kron(np.eye(3), S_Z)
    vec = np.linalg.eigh(ham)[1][:, :3]
    torque = h_so @ raising - raising @ h_so
    return np.linalg.norm(np.diag(vec.conj().T @ torque @ vec))


diagonal_scaling = same_band_torque(0.01) / same_band_torque(0.005)
assert abs(diagonal_scaling - 4) < 0.3

# Sizes of effects left out of the leading zero-temperature result.
# The power law for the magnetization, stretched to vanish at the Curie
# temperature, overestimates the thermal tilt well below it.
steps = np.linspace(-8, 8, 33)
thermal_weight = 0.5 / (4 * np.cosh(steps / 2) ** 2)
points = x + KT * steps
sig_u = self_energy(points, bins, weights)
sig_d = self_energy(points - DELTA, bins, weights)
thermal = sum(w * pair_parts(grid, p, DELTA, su, sd).sum()
              for w, p, su, sd in zip(thermal_weight, points, sig_u, sig_d))
spec_up = band_spectrum(grid[1], x, sig[0])
flip_per_weight = pair_sum(grid[2], spec_up, spec_up) / parts[1]
assert abs(flip_per_weight - 2) < 1e-6      # cubic symmetry
reduced = 1 - (TEMPERATURE / CURIE) ** 1.5
tilt_weight = (1 - reduced) / (1 + reduced)
tilt_extra = flip_per_weight * tilt_weight + tilt_weight ** 2
defect = 0.05
defect_extra = flip_per_weight * defect + defect ** 2
quantum = const.h * FREQUENCY / const.e
decay = 1 / (alpha * 2 * np.pi * FREQUENCY) * 1e9

print("HALF-METAL, Delta = %.2f eV" % DELTA)
print(f"Fermi level in majority frame = {x:.3f} eV")
print(f"minority DOS threshold above Fermi level = {distance:.3f} eV")
print(f"approximate lower bound on that distance = {strict:.3f} eV")
print(f"majority DOS at Fermi level = {majority_dos:.3f} /eV/cell")
print(f"majority level half-width = {-sig[0].imag:.4f} eV")
print(f"majority lifetime = {HBAR / (-2 * sig[0].imag) * 1e15:.2f} fs")
print(f"majority pair term J_+/4 = {parts[1]:.4f} /eV^2")
print(f"leading damping alpha = {alpha:.3e} (no unit)")
print(f"amplitude decay time at 10 GHz = {decay:.2f} ns")
print(f"alpha(Delta=0.9 eV)/alpha(half-metal) = {alpha_metal / alpha:.2f}")
print("TESTS")
print(f"absorbed energy / exchange formula = {ratio_exchange:.5f}")
print(f"absorbed energy / static torque formula = {ratio_torque:.4f}")
print(f"largest torque identity error = {identity_error:.1e} eV")
print(f"Born/explicit disorder: flip = {born_ratio[0]:.3f}")
print(f"Born/explicit disorder: maj-maj = {born_ratio[1]:.3f}")
print(f"Green function/three-part formula = {formula_ratio:.4f}")
print(f"half-metal damping left without mixing = {no_mix / full:.1e}")
print(f"minority weight ratio on doubling xi = {weight_scaling:.3f}")
print(f"same-band torque ratio on doubling xi = {diagonal_scaling:.3f}")
print(f"change with coarser k grid = {100 * grid_change:.2f} %")
print("NEGLECTED EFFECTS")
print(f"all orders in xi / leading order = {full / lead:.3f}")
print(f"minority/majority DOS with spin-orbit = {dos_dn / dos_up:.2e}")
print(f"kT = {KT:.4f} eV; thermal/zero-T alpha = "
      f"{thermal / parts.sum():.3f}")
print(f"rough minority activation exp(-gap/kT) = {np.exp(-distance / KT):.1e}")
print(f"rough Curie temperature = {CURIE:.0f} K")
print(f"overestimated thermal tilt: minority/majority weight = {tilt_weight:.3f}")
print(f"overestimated thermal tilt: added damping = {100 * tilt_extra:.0f} % (crude)")
print(f"minority defect DOS {100 * defect:.0f} % of majority adds "
      f"{100 * defect_extra:.1f} %")
print(f"precession quantum at 10 GHz = {quantum:.2e} eV")
print("OK")
```

Output:

```
INPUTS (rough Heusler regime)
hoppings t, t', t'' = 0.25, 0.03, 0.05 eV
xi = 0.07 eV; Delta = 1.7 eV; rms disorder = 0.15 eV
electrons per cell = 2; T = 300 K
SCAN OF EXCHANGE: alpha parts in units of 1e-3
Delta(eV)  S(hbar)  DOSmin(1/eV)  flip  maj-maj  min-min  total
 0.60    0.509     1.1872    10.697    7.041    2.771   20.509
 0.90    0.739     1.0865     5.348    4.560    1.938   11.846
 1.20    0.943     0.8400     0.300    2.621    1.956    4.877
 1.45    1.000     0.0002     0.000    2.342    0.000    2.343
 1.70    1.000     0.0001     0.000    2.342    0.000    2.342
HALF-METAL, Delta = 1.70 eV
Fermi level in majority frame = 0.230 eV
minority DOS threshold above Fermi level = 0.374 eV
approximate lower bound on that distance = 0.152 eV
majority DOS at Fermi level = 1.695 /eV/cell
majority level half-width = 0.0399 eV
majority lifetime = 8.24 fs
majority pair term J_+/4 = 0.3043 /eV^2
leading damping alpha = 2.342e-03 (no unit)
amplitude decay time at 10 GHz = 6.79 ns
alpha(Delta=0.9 eV)/alpha(half-metal) = 5.06
TESTS
absorbed energy / exchange formula = 1.00000
absorbed energy / static torque formula = 0.9059
largest torque identity error = 1.9e-15 eV
Born/explicit disorder: flip = 1.002
Born/explicit disorder: maj-maj = 1.006
Green function/three-part formula = 1.0005
half-metal damping left without mixing = 6.9e-05
minority weight ratio on doubling xi = 4.034
same-band torque ratio on doubling xi = 3.985
change with coarser k grid = -0.28 %
NEGLECTED EFFECTS
all orders in xi / leading order = 1.003
minority/majority DOS with spin-orbit = 9.94e-04
kT = 0.0259 eV; thermal/zero-T alpha = 1.019
rough minority activation exp(-gap/kT) = 5.2e-07
rough Curie temperature = 900 K
overestimated thermal tilt: minority/majority weight = 0.106
overestimated thermal tilt: added damping = 22 % (crude)
minority defect DOS 5 % of majority adds 10.2 %
precession quantum at 10 GHz = 4.14e-05 eV
OK
```
